# Annealed quasirandom structures and a bound on their energy error: test program

```python
"""Quasirandom structures by simulated annealing, and a bound on their energy error.

Result under test, for a binary fcc alloy with spins +1 (A) and -1 (B):
  Q = S - omega*L,  S = sum over pool orbits of |Gamma - mu**k|,
  |E - E_random| <= sum_pool m|J||Gamma - mu**k| + sum_outside m|J|(1+|mu|**k).
Gamma: orbit-averaged spin product; k: sites in a cluster; mu: mean spin;
m: clusters per lattice site; J: interaction; L: largest diameter up to which
all pool clusters match the random alloy; omega: reward per unit length.
Integer Cartesian coordinates are in units of half the lattice constant.
"""
from functools import lru_cache
from itertools import combinations, permutations, product
import numpy as np
from scipy.constants import physical_constants

LATTICE = 7.0                      # bohr
OMEGA = 0.2                        # 1/bohr
STRENGTH = {2: 1.0, 3: 0.3, 4: 0.2}  # mHa at nearest-neighbour diameter
CUTOFF = {2: 16, 3: 6, 4: 2}       # squared diameters kept in the energy
POOL_CUTOFF = 12                   # squared diameter kept in the objective
TOL = 1e-9
BASIS = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
MEV = physical_constants["Hartree energy in eV"][0]  # meV per mHa


def interaction(k, d2):
    return STRENGTH[k] * (2.0 / d2) ** 3


def squared_diameter(points):
    return max(sum((x - y) ** 2 for x, y in zip(p, q))
               for p, q in combinations(points, 2))


def canonical(points):
    pts = sorted(points)
    return tuple(tuple(x - y for x, y in zip(p, pts[0])) for p in pts)


# Symmetry orbits, one representative per translation class
OPERATIONS = [(p, s) for p in permutations(range(3))
              for s in product((1, -1), repeat=3)]
NEIGHBOURS = [p for p in product(range(-4, 5), repeat=3)
              if sum(p) % 2 == 0 and 0 < sum(x * x for x in p) <= 16]
orbits, seen = [], set()
for k in (2, 3, 4):
    near = [p for p in NEIGHBOURS if sum(x * x for x in p) <= CUTOFF[k]]
    for others in combinations(near, k - 1):
        cluster = canonical(((0, 0, 0),) + others)
        if cluster in seen or squared_diameter(cluster) > CUTOFF[k]:
            continue
        members = {canonical([tuple(s[i] * p[perm[i]] for i in range(3))
                              for p in cluster]) for perm, s in OPERATIONS}
        seen |= members
        orbits.append((squared_diameter(cluster), k, sorted(members)))
orbits.sort(key=lambda o: (o[0], o[1]))
size = np.array([o[1] for o in orbits])
d2_orbit = np.array([o[0] for o in orbits])
mult = np.array([len(o[2]) for o in orbits])
weight = mult * np.array([interaction(o[1], o[0]) for o in orbits])  # mHa
n_pool = int(np.sum(d2_orbit <= POOL_CUTOFF))
diam = 0.5 * LATTICE * np.sqrt(d2_orbit[:n_pool])
previous_diam = np.array([max([0.0] + [x for x in diam if x < d - TOL])
                          for d in diam])
starts = np.concatenate(([0], np.cumsum(mult)[:-1]))
members_all = [c for o in orbits for c in o[2]]
padding = np.array([[j >= len(c) for j in range(4)] for c in members_all])
cart = np.array([list(c) + [(0, 0, 0)] * (4 - len(c)) for c in members_all])
primitive = (cart.sum(-1, keepdims=True) - 2 * cart) // 2


@lru_cache(None)
def supercells(n):
    """All sublattices of index n, rows (a,b,c), (0,d,e), (0,0,f)."""
    return [(a, b, c, d, e, n // (a * d))
            for a in range(1, n + 1) if n % a == 0
            for d in range(1, n // a + 1) if (n // a) % d == 0
            for b in range(d) for c in range(n // (a * d))
            for e in range(n // (a * d))]


def cell_sites(cell):
    a, b, c, d, e, f = cell
    return np.indices((a, d, f)).reshape(3, -1).T


@lru_cache(None)
def site_table(cell):
    """Cell-site index of every cluster point; index n is a dummy spin +1."""
    a, b, c, d, e, f = cell
    pts = primitive[:, :, None, :] + cell_sites(cell)
    x, y, z = pts[..., 0], pts[..., 1], pts[..., 2]
    q = x // a
    x, y, z = x - q * a, y - q * b, z - q * c
    q = y // d
    y, z = y - q * d, (z - q * e) % f
    index = (x * d + y) * f + z
    index[padding] = a * d * f
    return index.transpose(1, 0, 2).reshape(4, -1)


def correlations(table, spins):
    """spins has a final dummy entry +1; leading axes are batches."""
    n = spins.shape[-1] - 1
    v = (spins[..., table[0]] * spins[..., table[1]]
         * spins[..., table[2]] * spins[..., table[3]])
    return np.add.reduceat(v, starts * n, axis=-1) / (mult * n)


def objective(corr, omega, mu=0.0):
    miss = np.abs(corr - mu ** size)[..., :n_pool]
    bad = miss > TOL
    length = np.where(bad.any(-1), previous_diam[bad.argmax(-1)], diam[-1])
    total = miss.sum(-1)
    return total - omega * length, total, length


def with_dummy(spins):
    return np.concatenate([spins, np.ones(spins.shape[:-1] + (1,))], axis=-1)


def anneal(n, omega, temperatures, rng):
    """Metropolis search over cell shape and occupation at equal composition."""
    cells = supercells(n)
    half = np.repeat([1.0, -1.0], n // 2)
    cell = cells[rng.integers(len(cells))]
    spins = np.append(rng.permutation(half), 1.0)
    q = float(objective(correlations(site_table(cell), spins), omega)[0])
    best, trace = (q, cell, spins.copy()), []
    for temperature in temperatures:
        if rng.random() < 0.25:
            new_cell = cells[rng.integers(len(cells))]
            new = np.append(rng.permutation(half), 1.0)
        else:
            new_cell, new = cell, spins.copy()
            up = np.flatnonzero(spins[:n] > 0)
            down = np.flatnonzero(spins[:n] < 0)
            i, j = up[rng.integers(n // 2)], down[rng.integers(n // 2)]
            new[i], new[j] = -1.0, 1.0
        q_new = float(objective(correlations(site_table(new_cell), new), omega)[0])
        if q_new <= q or rng.random() < np.exp((q - q_new) / temperature):
            q, cell, spins = q_new, new_cell, new
            if q < best[0] - TOL:
                best = (q, cell, spins.copy())
        trace.append(q)
    return best, np.array(trace)


# Direct energy from Cartesian neighbour sums, without orbits or wrapping table
shell = np.array(NEIGHBOURS)
r2 = (shell ** 2).sum(1)
rr2 = ((shell[:, None] - shell[None]) ** 2).sum(-1)
pair_j = np.array([interaction(2, d) for d in r2])
widest = np.maximum(rr2, np.maximum(r2[:, None], r2[None]))
triple_j = np.triu(np.where(widest <= 6, STRENGTH[3] * (2.0 / widest) ** 3, 0.0), 1)
tetra = np.array([t for t in combinations(np.flatnonzero(r2 == 2), 3)
                  if all(rr2[i, j] == 2 for i, j in combinations(t, 2))])


def local_energy(centre, around):
    pair = around @ pair_j / 2
    triple = ((around @ triple_j) * around).sum(-1) / 3
    four = STRENGTH[4] * around[:, tetra].prod(-1).sum(-1) / 4
    return centre * (pair + triple + four)


def direct_energy(cell, spins):
    a, b, c, d, e, f = cell
    box = np.array([[a, b, c], [0, d, e], [0, 0, f]]) @ BASIS
    home = cell_sites(cell) @ BASIS
    delta = (home[:, None, None] + shell[None, :, None] - home) @ np.linalg.inv(box)
    same = np.abs(delta - np.rint(delta)).max(-1) < 1e-6
    assert np.all(same.sum(-1) == 1)
    return local_energy(spins[:-1], spins[same.argmax(-1)]).mean()


rng = np.random.default_rng(12345)

# Random-alloy energy against independently occupied neighbourhoods
mu_test = 0.5
draw = np.where(rng.random((40000, len(shell) + 1)) < (1 + mu_test) / 2, 1.0, -1.0)
sample = local_energy(draw[:, 0], draw[:, 1:])
random_sampled = sample.mean()
random_error = sample.std() / np.sqrt(len(sample))
random_formula = weight @ mu_test ** size
assert abs(random_sampled - random_formula) < 5 * random_error

# Cluster energies and the bound on random structures at two compositions
for n, mu in ((8, 0.0), (16, 0.0), (8, 0.5), (16, 0.5)):
    tail = (weight * (1 + abs(mu) ** size))[n_pool:].sum()
    n_up = int(n * (1 + mu) / 2)
    base = np.array([1.0] * n_up + [-1.0] * (n - n_up))
    for _ in range(25):
        cell = supercells(n)[rng.integers(len(supercells(n)))]
        spins = np.append(rng.permutation(base), 1.0)
        corr = correlations(site_table(cell), spins)
        energy = direct_energy(cell, spins)
        assert abs(energy - weight @ corr) < 1e-9
        miss = np.abs(corr - mu ** size)[:n_pool]
        error = abs(energy - weight @ mu ** size)
        assert error <= weight[:n_pool] @ miss + tail + 1e-9


def enumerate_all(n):
    """Correlations of every equiatomic filling of every n-site cell."""
    fill = -np.ones((0, n))
    rows = []
    for up in combinations(range(n), n // 2):
        row = -np.ones(n)
        row[list(up)] = 1.0
        rows.append(row)
    fill = np.array(rows)
    full = with_dummy(fill)
    return fill, np.concatenate([correlations(site_table(c), full)
                                 for c in supercells(n)])


# Stationary distribution of the sampler at fixed search temperature
search_t = 1.0
_, corr4 = enumerate_all(4)
q4 = objective(corr4, OMEGA)[0]
boltzmann = np.exp(-(q4 - q4.min()) / search_t)
q4_exact = (q4 * boltzmann).sum() / boltzmann.sum()
_, trace = anneal(4, OMEGA, np.full(20000, search_t), rng)
blocks = trace.reshape(20, -1).mean(1)
q4_error = blocks.std(ddof=1) / np.sqrt(len(blocks))
assert abs(blocks.mean() - q4_exact) < 5 * q4_error

# Complete enumeration of eight-site cells
fill8, corr8 = enumerate_all(8)
pair_bias = (fill8[:, 0] * fill8[:, 1]).mean()
assert abs(pair_bias + 1 / 7) < 1e-12
q8, s8, l8 = objective(corr8, OMEGA)
for i in range(0, len(q8), 50):
    literal = max([0.0] + [d for d in diam
                           if np.all(np.abs(corr8[i, :n_pool][diam <= d]) < TOL)])
    assert abs(literal - l8[i]) < TOL
levels = np.unique(l8)
least_s = np.array([s8[l8 == v].min() for v in levels])
omega_star = ((least_s[-1] - least_s[:-1]) / (levels[-1] - levels[:-1])).max()
assert l8[np.argmin(s8 - (omega_star + 1e-4) * l8)] == levels[-1]
assert l8[np.argmin(s8 - (omega_star - 1e-4) * l8)] < levels[-1]
chosen = [l8[np.argmin(s8 - w * l8)] for w in np.linspace(0.003, 1.003, 41)]
assert np.all(np.diff(chosen) >= 0)
pool_bound8 = np.abs(corr8[:, :n_pool]) @ weight[:n_pool]
bound_at_q = pool_bound8[q8 < q8.min() + TOL].min()

cooling8 = np.geomspace(1.0, 0.05, 5000)
runs8 = [anneal(8, OMEGA, cooling8, rng)[0][0] for _ in range(3)]
assert abs(min(runs8) - q8.min()) < 1e-9

# Worked example: sixteen-site search and comparison with random filling
N = 16
cooling16 = np.geomspace(1.0, 0.05, 10000)
runs16 = [anneal(N, OMEGA, cooling16, rng)[0] for _ in range(4)]
q_best, cell_best, spins_best = min(runs16, key=lambda r: r[0])
corr_best = correlations(site_table(cell_best), spins_best)
_, s_best, l_best = objective(corr_best, OMEGA)
miss_best = np.abs(corr_best[:n_pool])
tail = weight[n_pool:].sum()
pool_part = weight[:n_pool] @ miss_best
k_factor = max([0.0] + list(weight[:n_pool][miss_best > TOL]))
energy_best = direct_energy(cell_best, spins_best)
assert abs(energy_best) <= pool_part + tail + 1e-9
assert pool_part <= k_factor * s_best + 1e-9
assert q_best >= -OMEGA * diam[-1] - 1e-9

base = np.tile(np.repeat([1.0, -1.0], N // 2), (20, 1))
corr_random = np.concatenate([
    correlations(site_table(c), with_dummy(rng.permuted(base, axis=1)))
    for c in supercells(N)])
q_random = objective(corr_random, OMEGA)[0]
error_random = np.abs(corr_random @ weight)

print(f"lattice constant {LATTICE:.1f} bohr; omega {OMEGA:.2f} /bohr")
print(f"orbits: {len(orbits)} in energy, {n_pool} in pool")
print(f"mu=0.5 random energy: formula {random_formula:.4f} mHa")
print(f"  sampled {random_sampled:.4f} +- {random_error:.4f} mHa")
print(f"4-site mean Q at search T={search_t:.1f}: exact {q4_exact:.4f}")
print(f"  sampled {blocks.mean():.4f} +- {q4_error:.4f}")
print(f"8-site cells {len(supercells(8))}, fillings each {len(fill8)}")
print(f"8-site mean pair product, distinct sites: {pair_bias:.5f}")
for v, s in zip(levels, least_s):
    print(f"8-site L = {v:.3f} bohr: least S = {s:.4f}")
print(f"8-site threshold omega* = {omega_star:.4f} /bohr")
print(f"8-site minimum Q: enumerated {q8.min():.5f}, annealed {min(runs8):.5f}")
print(f"8-site pool bound at minimum Q: {bound_at_q:.4f} mHa")
print(f"8-site least pool bound: {pool_bound8.min():.4f} mHa")
print(f"16-site cells {len(supercells(N))}; steps per run {len(cooling16)}")
print("16-site Q of runs: " + ", ".join(f"{r[0]:.4f}" for r in runs16))
print(f"16-site best: Q {q_best:.4f}, S {s_best:.4f}, L {l_best:.3f} bohr")
print(f"lower limit of Q: {-OMEGA * diam[-1]:.4f}")
a, b, c, d, e, f = cell_best
box = np.array([[a, b, c], [0, d, e], [0, 0, f]]) @ BASIS
print("cell vectors (a/2): " + " ".join(str(tuple(v.tolist())) for v in box))
positions = cell_sites(cell_best) @ BASIS
for name, sign in (("A", 1), ("B", -1)):
    sites = positions[spins_best[:-1] == sign].tolist()
    for i in range(0, len(sites), 4):
        print(f"{name} sites (a/2): " + " ".join(str(tuple(p)) for p in sites[i:i + 4]))
print("k, diameter (bohr), m, m*J (mHa), Gamma of best")
for i in range(len(orbits)):
    print(f"{size[i]} {0.5 * LATTICE * np.sqrt(d2_orbit[i]):7.3f} {mult[i]:3d} "
          f"{weight[i]:8.4f} {corr_best[i]:8.4f}" + ("" if i < n_pool else " outside"))
print(f"best energy error {energy_best:.5f} mHa = {energy_best * MEV:.3f} meV/site")
print(f"pool part {pool_part:.5f} mHa, outside part T {tail:.5f} mHa")
print(f"bound {pool_part + tail:.5f} mHa = {(pool_part + tail) * MEV:.3f} meV/site")
print(f"K {k_factor:.4f} mHa; K*S+T {k_factor * s_best + tail:.4f} mHa")
print(f"random fillings {len(q_random)}: lowest Q {q_random.min():.4f}")
print(f"  mean |energy error| {error_random.mean():.4f} mHa/site")
print("success")
```

Output:

```
lattice constant 7.0 bohr; omega 0.20 /bohr
orbits: 16 in energy, 14 in pool
mu=0.5 random energy: formula 2.3016 mHa
  sampled 2.2985 +- 0.0232 mHa
4-site mean Q at search T=1.0: exact 0.6739
  sampled 0.6968 +- 0.0301
8-site cells 155, fillings each 70
8-site mean pair product, distinct sites: -0.14286
8-site L = 0.000 bohr: least S = 0.3333
8-site L = 4.950 bohr: least S = 1.0417
8-site L = 7.000 bohr: least S = 0.5000
8-site threshold omega* = 0.0238 /bohr
8-site minimum Q: enumerated -0.90000, annealed -0.90000
8-site pool bound at minimum Q: 0.1053 mHa
8-site least pool bound: 0.0999 mHa
16-site cells 651; steps per run 10000
16-site Q of runs: -1.5480, -2.4249, -1.8966, -2.4249
16-site best: Q -2.4249, S 0.0000, L 12.124 bohr
lower limit of Q: -2.4249
cell vectors (a/2): (3, 1, 4) (4, 0, 4) (4, 4, 0)
A sites (a/2): (0, 0, 0) (3, 3, 0) (2, 1, 1) (3, 2, 1)
A sites (a/2): (4, 2, 2) (5, 3, 2) (3, 0, 3) (4, 1, 3)
B sites (a/2): (1, 1, 0) (2, 2, 0) (1, 0, 1) (4, 3, 1)
B sites (a/2): (2, 0, 2) (3, 1, 2) (5, 2, 3) (6, 3, 3)
k, diameter (bohr), m, m*J (mHa), Gamma of best
2   4.950   6   6.0000   0.0000
3   4.950   8   2.4000   0.0000
4   4.950   2   0.4000   0.0000
2   7.000   3   0.3750   0.0000
3   7.000  12   0.4500   0.0000
2   8.573  12   0.4444   0.0000
3   8.573  24   0.2667   0.0000
3   8.573  24   0.2667   0.0000
3   8.573  24   0.2667   0.0000
3   8.573   8   0.0889   0.0000
3   8.573  24   0.2667   0.0000
2   9.899   6   0.0938   0.0000
2  11.068  12   0.0960   0.0000
2  12.124   4   0.0185   0.0000
2  13.096  24   0.0700   0.0000 outside
2  14.000   3   0.0059  -1.0000 outside
best energy error -0.00586 mHa = -0.159 meV/site
pool part 0.00000 mHa, outside part T 0.07583 mHa
bound 0.07583 mHa = 2.063 meV/site
K 0.0000 mHa; K*S+T 0.0758 mHa
random fillings 13020: lowest Q -2.4249
  mean |energy error| 0.6230 mHa/site
success
```
